# Voltage division between unequal rf sheaths and its area exponent: a program that tests the result

```python
"""
Result under test: two rf sheaths in series, with equal ion current density and
thickness s proportional to V**a, divide the voltage as
    V_small / V_large = (A_large / A_small)**(1/(1-a)),
which gives the power 4 for collisionless Child sheaths (a = 3/4).

Symbols: V time-averaged sheath voltage; s greatest sheath thickness; A area;
Te electron temperature in volts; n0 ion density at the sheath edge;
J0 amplitude of the rf current density; s0 = J0/(e n0 omega);
H = e n0 s0**2/(pi eps0 Te); w ion speed divided by the Bohm speed;
phi rf phase at which the moving electron edge passes a given position.
The ions feel the time-averaged field only. The rf current is sinusoidal; a
sinusoidal voltage across the two sheaths gives a different power.
The electron edge is sharp, so finite Te enters only through the Bohm speed of
the entering ions. Self-consistent Boltzmann electrons change the worked example
further, to about 146 V at the grounded sheath and an effective power near 3.05.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq

e, eps0, m_e = const.e, const.epsilon_0, const.m_e


def rf_sheath(H, drag_mfp=0.0, drag_mobility=0.0, phases=None):
    """Integrate ion speed, V/Te and s/s0 through the rf sheath.
    drag_mfp = s0/(mean free path); drag_mobility = s0*(rate)/(Bohm speed)."""
    def rhs(phi, y):
        w = y[0]
        sine = np.sin(phi)
        field = H * (sine - phi * np.cos(phi))
        drag = 0.5 * np.pi * drag_mfp * w * w + drag_mobility * w
        return [sine * (field - drag), field * sine * w, sine * w]
    sol = solve_ivp(rhs, (0.0, np.pi), [1.0, 0.0, 0.0], method="LSODA",
                    rtol=1e-9, atol=1e-11, t_eval=phases)
    assert sol.success
    return sol.y[0], sol.y[1, -1], sol.y[2, -1]


# ---- Static sheath: Poisson equation, lengths in Debye lengths, V in Te ----
def reach_field(target):
    event = lambda x, y: y[1] - target
    event.terminal = True
    sol = solve_ivp(lambda x, y: [y[1], 1 / np.sqrt(1 + 2 * y[0])],
                    (0.0, 1e9), [0.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-10, events=event)
    assert len(sol.t_events[0]) == 1
    return sol.y_events[0][0][0], sol.t_events[0][0]


V1, s1 = reach_field(200.0)
V2, s2 = reach_field(400.0)       # half the area, hence twice the charge density
static_p = np.log(V2 / V1) / np.log(2)
static_a = np.log(s2 / s1) / np.log(V2 / V1)
static_kappa = 400.0 * s2 / V2
static_child = s2**2 / (np.sqrt(2) * V2**1.5)
assert abs(static_p - 4) < 1e-3
assert abs(static_a - 0.75) < 1e-3
assert abs(static_kappa - 4 / 3) < 1e-3
assert abs(static_child - 4 / 9) < 1e-3

# ---- Moving rf sheath: closed forms at moderate voltage ----
for H in (0.3, 3.0, 30.0):
    w, V, s = rf_sheath(H)
    wall_speed = 1 + 0.75 * np.pi * H
    assert abs(w[-1] / wall_speed - 1) < 1e-6
    assert abs(V / (0.5 * (wall_speed**2 - 1)) - 1) < 1e-6
    assert abs(s / (2 + 5 * np.pi * H / 12) - 1) < 1e-6

H = 1e6
w, V, s = rf_sheath(H)
rf_kappa = 2 * np.pi * H * s / V
rf_child = np.pi * H * s**2 / (np.sqrt(2) * V**1.5)
assert abs(rf_kappa - 80 / 27) < 1e-4
assert abs(rf_child - 200 / 243) < 1e-4

# ---- Thickness power a and divider power p, measured separately ----
regimes = [("collisionless", 1e8, 0.0, 0.0, 3 / 4),
           ("constant mean free path", 1e6, 1e2, 0.0, 3 / 5),
           ("constant mobility", 1e8, 0.0, 1e3, 2 / 3),
           ("uniform ion density", 1e-6, 0.0, 0.0, 1 / 2)]
measured = []
for name, H, g, k, a_law in regimes:
    _, V_large, s_large = rf_sheath(H, g, k)
    # Half the area doubles J0: H grows fourfold, s0 and both drags twofold.
    _, V_small, s_small = rf_sheath(4 * H, 2 * g, 2 * k)
    p = np.log(V_small / V_large) / np.log(2)
    a = np.log(2 * s_small / s_large) / np.log(V_small / V_large)
    assert abs(a - a_law) < 0.005, (name, a)
    assert abs(p - 1 / (1 - a)) < 0.02, (name, p, a)
    assert abs(p - 1 / (1 - a_law)) < 0.02, (name, p)
    measured.append((name, a, p))

# ---- Worked example: rough values for a low-pressure argon etcher ----
Te, n0, freq = 3.0, 1e16, 13.56e6
V_a, area_ratio, radius = 500.0, 1.5, 0.15
pressure_mtorr, T_gas, sigma_i = 2.0, 300.0, 5e-19
bulk_length, k_elastic, density_ratio = 0.05, 1e-13, 0.8
M = 39.948 * const.atomic_mass
omega = 2 * np.pi * freq
bohm = np.sqrt(e * Te / M)
n_gas = pressure_mtorr * 1e-3 * const.torr / (const.k * T_gas)
mfp = 1 / (n_gas * sigma_i)


def scale(J0, density):
    s0 = J0 / (e * density * omega)
    return s0, e * density * s0**2 / (np.pi * eps0 * Te)


def physical(J0, density=n0, path=np.inf):
    s0, H = scale(J0, density)
    _, V, s = rf_sheath(H, s0 / path)
    return V * Te, s * s0


def current_for(voltage, path=np.inf):
    f = lambda logJ: np.log(physical(np.exp(logJ), n0, path)[0] / voltage)
    return np.exp(brentq(f, np.log(5.0), np.log(2000.0), xtol=1e-10))


# Density dependence at fixed rf current, in the high-voltage limit.
density_factor = physical(1e5, n0 / 2)[0] / physical(1e5, n0)[0]
assert abs(density_factor - 4) < 0.01

V_b_ideal = V_a / area_ratio**4
J0_a = current_for(V_a)
J0_b = J0_a / area_ratio
_, s_a = physical(J0_a)
V_b, s_b = physical(J0_b)
wall_a = np.sqrt(1 + 2 * V_a / Te)
wall_b = 1 + (wall_a - 1) / area_ratio**2
assert abs(V_b / (0.5 * Te * (wall_b**2 - 1)) - 1) < 1e-6

J0_coll = current_for(V_a, mfp)
V_b_coll, s_b_coll = physical(J0_coll / area_ratio, n0, mfp)
_, s_a_coll = physical(J0_coll, n0, mfp)
V_b_dens, _ = physical(J0_b, density_ratio * n0)
V_b_all, _ = physical(J0_coll / area_ratio, density_ratio * n0, mfp)
assert V_b_ideal < V_b < V_b_coll < V_b_all
assert V_b < V_b_dens
power = lambda vb: np.log(V_a / vb) / np.log(area_ratio)


def waveform(J0):
    """Instantaneous sheath voltage from the instantaneous field."""
    theta = np.linspace(0, np.pi, 20001)
    _, H = scale(J0, n0)
    w, V_mean, _ = rf_sheath(H, phases=theta)
    f1 = cumulative_trapezoid(np.sin(theta) * w, theta, initial=0)
    f2 = cumulative_trapezoid(np.sin(theta) * np.cos(theta) * w, theta, initial=0)
    V_t = np.pi * H * (np.cos(theta) * (f1[-1] - f1) - (f2[-1] - f2))
    average = lambda y: cumulative_trapezoid(y, theta)[-1] / np.pi
    assert abs(average(V_t) / V_mean - 1) < 1e-5
    # Uniform shift of the sharp-edge waveform that makes the mean electron flux
    # equal the ion flux; it is not the full effect of Boltzmann electrons.
    residual = Te * np.log(average(np.exp(-V_t)) * np.sqrt(M / (2 * np.pi * m_e)))
    return V_t[0] * Te, residual


peak_a, residual_a = waveform(J0_a)
peak_b, residual_b = waveform(J0_b)
s0_a, H_a = scale(J0_a, n0)
s0_b, H_b = scale(J0_b, n0)
J_ion = e * n0 * bohm
nu = n_gas * k_elastic
V_bulk = J0_a * m_e * np.hypot(omega, nu) / (n0 * e**2) * bulk_length
area_a = np.pi * radius**2

print("TESTED LAWS (dimensionless)")
print(f"static sheath: a = {static_a:.4f}, p = {static_p:.4f}")
print(f"static: kappa = {static_kappa:.4f}, Child coeff. = {static_child:.4f}")
print(f"rf: kappa = {rf_kappa:.4f}, Child coeff. = {rf_child:.4f}")
for name, a, p in measured:
    print(f"rf, {name}: a = {a:.4f}, p = {p:.3f}")
print(f"voltage factor when n0 is halved at fixed J0 = {density_factor:.3f}")
print("EXAMPLE INPUTS (rough)")
print(f"frequency = {freq/1e6:.2f} MHz, Te = {Te:.1f} eV")
print(f"edge density = {n0*1e-6:.1e} cm^-3")
print(f"pressure = {pressure_mtorr:.1f} mTorr, gas temperature = {T_gas:.0f} K")
print(f"ion collision cross section = {sigma_i*1e4:.1e} cm^2")
print(f"electron collision rate coefficient = {k_elastic*1e6:.1e} cm^3/s")
print(f"powered area = {area_a*1e4:.0f} cm^2, area ratio = {area_ratio:.2f}")
print(f"bulk length = {bulk_length*100:.1f} cm")
print(f"mean powered-sheath voltage = {V_a:.0f} V")
print("IDEAL FOURTH-POWER LAW")
print(f"voltage ratio = {V_a/V_b_ideal:.3f}")
print(f"grounded-sheath voltage = {V_b_ideal:.1f} V")
print(f"self-bias = {V_b_ideal-V_a:.1f} V")
print("COLLISIONLESS RF SHEATH, BOHM ENTRY SPEED, SHARP ELECTRON EDGE")
print(f"H powered = {H_a:.3f}, H grounded = {H_b:.3f}")
print(f"wall speed/Bohm speed: {wall_a:.3f} powered, {wall_b:.3f} grounded")
print(f"grounded-sheath voltage = {V_b:.1f} V, effective p = {power(V_b):.3f}")
print(f"self-bias = {V_b-V_a:.1f} V")
print(f"thickness: {s_a*1e3:.2f} mm powered, {s_b*1e3:.2f} mm grounded")
print(f"peak voltage: {peak_a:.0f} V powered, {peak_b:.0f} V grounded")
print(f"half the peak-to-peak voltage across both sheaths = {(peak_a+peak_b)/2:.0f} V")
print(f"J0 powered = {J0_a*0.1:.3f} mA/cm^2, rf current = {J0_a*area_a:.2f} A")
print("SIZE OF NEGLECTED EFFECTS")
print(f"ion mean free path = {mfp*1e3:.1f} mm")
print(f"with collisions: V_b = {V_b_coll:.1f} V, p = {power(V_b_coll):.3f}")
print(f"with collisions: thickness = {s_a_coll*1e3:.2f}, {s_b_coll*1e3:.2f} mm")
print(f"grounded/powered edge density in next two lines = {density_ratio:.2f}")
print(f"no collisions: V_b = {V_b_dens:.1f} V, p = {power(V_b_dens):.3f}")
print(f"with collisions: V_b = {V_b_all:.1f} V, p = {power(V_b_all):.3f}")
print(f"flux-balance shift only, not full Boltzmann-electron effect: {residual_a:.1f} V powered, {residual_b:.1f} V grounded")
print(f"ion current density = {J_ion*0.1:.3f} mA/cm^2")
print(f"ion current/J0: {J_ion/J0_a:.3f} powered, {J_ion/J0_b:.3f} grounded")
print(f"bulk voltage amplitude = {V_bulk:.2f} V")
print(f"ion transit: {2*s0_a*freq/bohm:.2f} cycles powered, "
      f"{2*s0_b*freq/bohm:.2f} grounded")
print(f"powered sheath thickness/electrode radius = {s_a/radius:.3f}")
print("no test failed")
```

Printed output:

```
TESTED LAWS (dimensionless)
static sheath: a = 0.7500, p = 3.9999
static: kappa = 1.3333, Child coeff. = 0.4445
rf: kappa = 2.9630, Child coeff. = 0.8230
rf, collisionless: a = 0.7500, p = 4.000
rf, constant mean free path: a = 0.6000, p = 2.500
rf, constant mobility: a = 0.6668, p = 3.001
rf, uniform ion density: a = 0.5000, p = 2.000
voltage factor when n0 is halved at fixed J0 = 4.000
EXAMPLE INPUTS (rough)
frequency = 13.56 MHz, Te = 3.0 eV
edge density = 1.0e+10 cm^-3
pressure = 2.0 mTorr, gas temperature = 300 K
ion collision cross section = 5.0e-15 cm^2
electron collision rate coefficient = 1.0e-07 cm^3/s
powered area = 707 cm^2, area ratio = 1.50
bulk length = 5.0 cm
mean powered-sheath voltage = 500 V
IDEAL FOURTH-POWER LAW
voltage ratio = 5.062
grounded-sheath voltage = 98.8 V
self-bias = -401.2 V
COLLISIONLESS RF SHEATH, BOHM ENTRY SPEED, SHARP ELECTRON EDGE
H powered = 7.336, H grounded = 3.260
wall speed/Bohm speed: 18.285 powered, 8.682 grounded
grounded-sheath voltage = 111.6 V, effective p = 3.699
self-bias = -388.4 V
thickness: 7.17 mm powered, 2.58 mm grounded
peak voltage: 1176 V powered, 266 V grounded
half the peak-to-peak voltage across both sheaths = 721 V
J0 powered = 8.438 mA/cm^2, rf current = 5.96 A
SIZE OF NEGLECTED EFFECTS
ion mean free path = 31.1 mm
with collisions: V_b = 119.1 V, p = 3.538
with collisions: thickness = 7.08, 2.68 mm
grounded/powered edge density in next two lines = 0.80
no collisions: V_b = 167.1 V, p = 2.703
with collisions: V_b = 175.3 V, p = 2.585
flux-balance shift only, not full Boltzmann-electron effect: 7.4 V powered, 8.6 V grounded
ion current density = 0.431 mA/cm^2
ion current/J0: 0.051 powered, 0.077 grounded
bulk voltage amplitude = 1.28 V
ion transit: 6.23 cycles powered, 4.15 grounded
powered sheath thickness/electrode radius = 0.048
no test failed
```
